**Elastic dipole and image energy of an interstitial in a fixed supercell**

The program tests that the dipole tensor P equals −V times the difference in residual stress between the defective and perfect cells, and that the leading finite-size error is the elastic image energy E_img, proportional to 1/V. Here V is the cell volume, stress is positive in tension, and the host is a model fcc metal with Morse bonds and a repulsive interstitial in the octahedral hole. It asserts that the elastic constants agree with energy differences, that reciprocal-space and real-space image sums agree, and that the dipole from stress matches minus the strain derivative of relaxed energies. It also asserts that the L⁻³ coefficient fitted to raw energies matches elastic theory within 3%, for an isotropic and a tetragonal dipole. Further assertions cover the stress-free cell and the subtraction of a bulk stress. In the output P is about 4.62 eV, and the correction reduces the error of the 108-host-atom cell from 5.2 meV to −0.5 meV, relative to an extrapolation of raw energies. The energies omit size-independent chemical terms and are not predictions for real oxygen in aluminium.

## Numerical check

```python
"""Elastic dipole and image correction of an interstitial in a fixed periodic cell.

Result under test: with all atoms relaxed in a fixed cell of volume V,
    P = -V * (stress_defect - stress_bulk)            (tension positive)
    E_cell = E_isolated + E_image + higher orders in 1/L
    E_image = -1/2 [ (1/V) sum_{G != 0} f(G) - integral d3k/(2 pi)^3 f(k) ]
    f(k) = (P k) . inverse(Gamma(k)) . (P k),  k a unit vector,
    Gamma_ik = C_ijkl k_j k_l  (C: elastic constants).
Model: fcc host with nearest-neighbour Morse bonds; the interstitial in the
octahedral hole repels its six neighbours by B (1 - r/range)^4.
Internal units: nm and eV. Energies omit size-independent chemical constants.
"""
import numpy as np
from scipy import constants as const
from scipy.sparse import coo_matrix
from scipy.special import erfc

LATTICE = 0.405            # nm
DEPTH = 0.5                # eV, Morse depth of a host bond
ALPHA = 12.0               # 1/nm, Morse steepness
BOND = LATTICE / np.sqrt(2)
REPULSION = 20.0           # eV
RANGE = 0.32               # nm
GPA = const.e * 1e27 / 1e9  # GPa per eV/nm^3
EYE = np.eye(3)
NO_STRAIN = np.zeros((3, 3))
ISO = np.ones(6)                                   # equal contacts
TETRA = np.array([0.7, 0.7, 0.7, 0.7, 1.3, 1.3])   # stronger along z
EMPTY = np.zeros(6)                                # perfect host


class Cell:
    """Cubic supercell, n lattice constants per edge, one octahedral site."""

    def __init__(self, n):
        m = 2 * n
        grid = np.array(list(np.ndindex(m, m, m)))
        sites = grid[grid.sum(axis=1) % 2 == 0]
        self.n, self.hosts = n, len(sites)
        self.volume = (n * LATTICE) ** 3
        lookup = -np.ones((m, m, m), dtype=int)
        lookup[tuple(sites.T)] = np.arange(self.hosts)
        first, second, ref = [], [], []
        for h in ([1, 1, 0], [1, -1, 0], [1, 0, 1],
                  [1, 0, -1], [0, 1, 1], [0, 1, -1]):
            first.append(np.arange(self.hosts))
            second.append(lookup[tuple(((sites + h) % m).T)])
            ref.append(np.tile(h, (self.hosts, 1)))
        self.host_bonds = 6 * self.hosts
        contacts = np.array([[1, 0, 0], [-1, 0, 0], [0, 1, 0],
                             [0, -1, 0], [0, 0, 1], [0, 0, -1]])
        first.append(np.full(6, self.hosts))
        second.append(lookup[tuple(((contacts + 1) % m).T)])
        ref.append(contacts)
        self.first = np.concatenate(first)
        self.second = np.concatenate(second)
        self.ref = np.concatenate(ref) * LATTICE / 2
        self.from_oxygen = ((sites - 1 + n) % m - n) * LATTICE / 2


def bonds(cell, u, weights, strain):
    """Energy, first and second derivatives, vectors and lengths of bonds."""
    vec = cell.ref @ (EYE + strain).T + u[cell.second] - u[cell.first]
    r = np.linalg.norm(vec, axis=1)
    nb = cell.host_bonds
    t = np.exp(-ALPHA * (r[:nb] - BOND))
    x = np.clip(1 - r[nb:] / RANGE, 0, None)
    b = weights * REPULSION
    energy = DEPTH * np.sum((1 - t) ** 2) + np.sum(b * x ** 4)
    d1 = np.concatenate([2 * DEPTH * ALPHA * t * (1 - t),
                         -4 * b * x ** 3 / RANGE])
    d2 = np.concatenate([2 * DEPTH * ALPHA ** 2 * (2 * t * t - t),
                         12 * b * x ** 2 / RANGE ** 2])
    return energy, d1, d2, vec, r


def bond_blocks(d1, d2, vec, r):
    unit = vec / r[:, None]
    nn = unit[:, :, None] * unit[:, None, :]
    return d2[:, None, None] * nn + (d1 / r)[:, None, None] * (EYE - nn)


def hessian(cell, blocks):
    """Force-constant matrix of the host atoms; the interstitial is held,
    which only removes rigid translation."""
    i, j = cell.first, cell.second
    rows = np.concatenate([i, j, i, j])
    cols = np.concatenate([i, j, j, i])
    vals = np.concatenate([blocks, blocks, -blocks, -blocks])
    axis = np.arange(3)
    rr = np.broadcast_to(3 * rows[:, None, None] + axis[None, :, None],
                         vals.shape)
    cc = np.broadcast_to(3 * cols[:, None, None] + axis[None, None, :],
                         vals.shape)
    size = 3 * (cell.hosts + 1)
    full = coo_matrix((vals.ravel(), (rr.ravel(), cc.ravel())),
                      shape=(size, size)).tocsr()
    return full[:size - 3, :size - 3]


def conjugate_gradient(matrix, rhs):
    x = np.zeros_like(rhs)
    res = rhs.copy()
    p = res.copy()
    rr = res @ res
    target = 1e-20 * rr
    for _ in range(3000):
        if rr <= target:
            break
        mp = matrix @ p
        step = rr / (p @ mp)
        x += step * p
        res -= step * mp
        new = res @ res
        p = res + (new / rr) * p
        rr = new
    return x


def relax(cell, weights, strain=NO_STRAIN):
    """Relax all atoms at fixed cell; return energy, V*stress, displacements."""
    u = np.zeros((cell.hosts + 1, 3))
    for _ in range(40):
        energy, d1, d2, vec, r = bonds(cell, u, weights, strain)
        pull = (d1 / r)[:, None] * vec
        grad = np.zeros_like(u)
        np.add.at(grad, cell.second, pull)
        np.add.at(grad, cell.first, -pull)
        if np.abs(grad).max() < 1e-8:
            return energy, pull.T @ vec, u
        matrix = hessian(cell, bond_blocks(d1, d2, vec, r))
        step = -conjugate_gradient(matrix, grad[:-1].ravel())
        step *= min(1.0, 0.03 / np.abs(step).max())
        u[:-1] += step.reshape(-1, 3)
    raise AssertionError("relaxation did not converge")


def host_state(cell, strain=NO_STRAIN):
    """Energy and V*stress of the perfect, homogeneously strained host."""
    u = np.zeros((cell.hosts + 1, 3))
    energy, d1, _, vec, r = bonds(cell, u, EMPTY, strain)
    return energy, ((d1 / r)[:, None] * vec).T @ vec


def coupling(k, dipole, elastic):
    """f(k) for unit vectors k in a cubic crystal, elastic = C11, C12, C44."""
    c11, c12, c44 = elastic
    gamma = (c12 + c44) * k[..., :, None] * k[..., None, :]
    gamma = gamma + EYE * (c44 + (c11 - c12 - 2 * c44)
                           * k[..., None, :] ** 2)
    q = k @ dipole
    return np.sum(q * np.linalg.solve(gamma, q[..., None])[..., 0], axis=-1)


def sphere_average(dipole, elastic):
    z, w = np.polynomial.legendre.leggauss(48)
    phi = 2 * np.pi * np.arange(96) / 96
    rho = np.sqrt(1 - z ** 2)[:, None]
    k = np.stack([rho * np.cos(phi), rho * np.sin(phi),
                  z[:, None] * np.ones(96)], axis=-1)
    return w @ coupling(k, dipole, elastic).mean(axis=1) / 2


M = np.arange(-19, 20)
WAVES = np.stack(np.meshgrid(M, M, M, indexing="ij"), -1).reshape(-1, 3)
WAVES = WAVES[np.any(WAVES != 0, axis=1)]
WAVE2 = np.sum(WAVES ** 2, axis=1).astype(float)
WAVE_UNITS = WAVES / np.sqrt(WAVE2)[:, None]


def image_constant(dipole, elastic):
    """Lattice sum minus integral of f for a unit cubic cell."""
    f = coupling(WAVE_UNITS, dipole, elastic)
    mean = sphere_average(dipole, elastic)
    widths = np.array([0.05, 0.06, 0.07, 0.08])
    values = [f @ np.exp(-(2 * np.pi * s) ** 2 * WAVE2)
              - mean / (8 * np.pi ** 1.5 * s ** 3) for s in widths]
    scaled = (widths / widths[0]) ** 2
    return np.linalg.solve(np.vander(scaled, 4, increasing=True),
                           np.array(values))[0]


def image_energy(dipole, elastic, volume):
    return -image_constant(dipole, elastic) / (2 * volume)


def real_space_constant(dipole, elastic):
    """Same quantity from dipole-dipole terms in real space."""
    m = np.arange(-11, 12)
    pts = np.stack(np.meshgrid(m, m, m, indexing="ij"), -1).reshape(-1, 3)
    pts = pts[len(pts) // 2 + 1:]          # one of each pair R, -R
    dist = np.linalg.norm(pts, axis=1)
    pts, dist = pts[dist <= 11], dist[dist <= 11]
    axis = pts / dist[:, None]
    helper = EYE[np.argmin(np.abs(axis), axis=1)]
    e1 = np.cross(axis, helper)
    e1 /= np.linalg.norm(e1, axis=1)[:, None]
    e2 = np.cross(axis, e1)
    phi = 2 * np.pi * np.arange(32) / 32
    ring = (np.cos(phi)[None, :, None] * e1[:, None, :]
            + np.sin(phi)[None, :, None] * e2[:, None, :])
    h = 0.03
    second = np.zeros(len(pts))
    for j, c in zip((-2, -1, 0, 1, 2), (-1, 16, -30, 16, -1)):
        t = j * h
        k = np.sqrt(1 - t * t) * ring + t * axis[:, None, :]
        second += c * coupling(k, dipole, elastic).mean(axis=1)
    second /= 12 * h * h
    kernel = -second / (4 * np.pi * dist ** 3)
    window = 0.5 * erfc((dist - 6) / 1.2)
    return 2 * kernel @ window - sphere_average(dipole, elastic)


# ---- elastic constants: bond formula against energy differences ----
spring = 2 * DEPTH * ALPHA ** 2
C = np.array([2, 1, 1]) * spring / LATTICE
BULK = (C[0] + 2 * C[1]) / 3
small = Cell(2)


def second_difference(shape, e=1e-3):
    shape = np.array(shape, float)
    total = host_state(small, e * shape)[0] + host_state(small, -e * shape)[0]
    return total / (e * e * small.volume)


c11_num = second_difference(np.diag([1, 0, 0]))
c12_num = second_difference(np.diag([1, 1, 0])) / 2 - c11_num
c44_num = second_difference([[0, 0, 0], [0, 0, 1], [0, 1, 0]]) / 4
assert np.allclose([c11_num, c12_num, c44_num], C, rtol=1e-3)

# ---- image sum: isotropic limit and real-space road ----
iso_medium = (3.0, 1.0, 1.0)
assert abs(image_constant(2 * EYE, iso_medium) + 4 / 3.0) < 1e-6
general = np.array([[5.0, 0.8, -0.5], [0.8, 3.0, 0.4], [-0.5, 0.4, 4.0]])
recip = image_constant(general, C)
direct = real_space_constant(general, C)
mean_f = sphere_average(general, C)
# finite window and finite-difference kernel limit the agreement
assert abs(recip - direct) < 1e-3 * mean_f

# ---- relax the series of cells ----
sizes = np.arange(2, 9)
cells = {n: Cell(n) for n in sizes}
raw, image, dip = {}, {}, {}
for n in sizes:
    energy, virial, u = relax(cells[n], ISO)
    host_energy, host_virial = host_state(cells[n])
    tensor = -(virial - host_virial)
    assert np.allclose(tensor, tensor[0, 0] * EYE, atol=1e-5)
    gaps = np.sort(np.linalg.norm(cells[n].from_oxygen + u[:-1], axis=1))
    assert gaps[6] > RANGE                 # only six atoms touch the oxygen
    raw[n], dip[n] = energy - host_energy, tensor[0, 0]
    image[n] = image_energy(tensor, C, cells[n].volume)
    if n == 2:
        _, d1, d2, vec, r = bonds(cells[n], u, ISO, NO_STRAIN)
        blocks = bond_blocks(d1, d2, vec, r)
        softest = np.linalg.eigvalsh(hessian(cells[n], blocks).toarray())[0]
    if n == 8:
        contact = gaps[0]
        _, d1, d2, vec, r = bonds(cells[n], u, ISO, NO_STRAIN)
        blocks = bond_blocks(d1, d2, vec, r)
        oxygen_spring = blocks[cells[n].host_bonds:].sum(axis=0)[0, 0]
assert softest > 0                         # a true minimum


def extrapolate(energies):
    """Limit and L^-3 coefficient from raw energies alone."""
    ns = np.array([5.0, 6.0, 8.0])
    basis = np.stack([np.ones(3), ns ** -3, ns ** -5], axis=1)
    return np.linalg.solve(basis, np.array([energies[int(n)] for n in ns]))


limit, slope, _ = extrapolate(raw)
slope_theory = image[8] * 8 ** 3
# neglected L^-6 and L^-7 terms leave about a per cent in the fitted slope
assert abs(slope / slope_theory - 1) < 0.03
for n in range(4, 9):
    assert abs(raw[n] - image[n] - limit) < 0.3 * abs(raw[n] - limit)

# ---- tetragonal dipole: energy derivative and L^-3 coefficient ----
tet_raw = {}
for n in (5, 6, 8):
    tet_raw[n], tet_virial, _ = relax(cells[n], TETRA)
tet_dipole = -tet_virial
tet_slope = extrapolate(tet_raw)[1]
tet_theory = image_energy(tet_dipole, C, cells[8].volume) * 8 ** 3
assert abs(tet_slope / tet_theory - 1) < 0.03
three = cells[3]
tet3 = -relax(three, TETRA)[1]
derivative = []
for axis in (0, 2):
    e = np.zeros((3, 3))
    e[axis, axis] = 1e-4
    derivative.append(-(relax(three, TETRA, e)[0]
                        - relax(three, TETRA, -e)[0]) / 2e-4)
assert np.allclose(derivative, [tet3[0, 0], tet3[2, 2]], rtol=1e-4)
assert abs(tet3[2, 2] - tet3[0, 0]) > 0.1

# ---- stress-free cell, and subtraction of a bulk stress (n = 3) ----
free_strain = dip[3] / (3 * BULK * three.volume)
free_energy, free_virial, _ = relax(three, ISO, free_strain * EYE)
drop = raw[3] - free_energy
drop_theory = dip[3] ** 2 / (2 * BULK * three.volume)
# strain dependence of P and of the bulk modulus shifts the drop by under 1%
assert abs(drop / drop_theory - 1) < 0.10
assert abs(free_virial[0, 0]) < 0.15 * dip[3]
offset = 1e-3
pre_virial = relax(three, ISO, offset * EYE)[1][0, 0]
pre_host = host_state(three, offset * EYE)[1][0, 0]
naive, subtracted = -pre_virial, -(pre_virial - pre_host)
assert abs(subtracted / dip[3] - 1) < 0.10
assert abs(naive / dip[3] - 1) > 0.20
dipole_change = (subtracted - dip[3]) / (3 * offset)

# ---- sizes of neglected effects ----
rough_al = np.array([107.0, 61.0, 28.0]) / GPA
image_al = image_energy(dip[3] * EYE, rough_al, three.volume)
mass = 16 * const.atomic_mass
omega = np.sqrt(oxygen_spring * const.e * 1e18 / mass)
quantum = const.hbar * omega / const.e
kT = const.k * 700 / const.e

print(f"Lattice constant {LATTICE} nm, bond length {BOND:.4f} nm")
print(f"Morse depth {DEPTH} eV, steepness {ALPHA} 1/nm, spring {spring:.1f} eV/nm^2")
print(f"O repulsion B {REPULSION} eV, range {RANGE} nm")
print("Model C11, C12, C44 (GPa):", np.round(C * GPA, 2))
print("Same from energy differences (GPa):",
      np.round(np.array([c11_num, c12_num, c44_num]) * GPA, 2))
print(f"Bulk modulus {BULK * GPA:.2f} GPa = {BULK:.2f} eV/nm^3")
print(f"General test dipole, reciprocal sum {recip:.6f} eV nm^3")
print(f"General test dipole, real-space sum {direct:.6f} eV nm^3")
print(f"General test dipole, sphere average of f {mean_f:.6f} eV nm^3")
print("Cubic cells; n = lattice constants per edge")
for n in sizes:
    print(f"n={n} hosts={cells[n].hosts} V={cells[n].volume:.4f} nm^3 "
          f"stress={-dip[n] / cells[n].volume * GPA:.4f} GPa P={dip[n]:.4f} eV")
print("Energies: raw (eV), image (meV), corrected (eV)")
for n in sizes:
    print(f"n={n} raw={raw[n]:.6f} image={1e3 * image[n]:.3f} "
          f"corrected={raw[n] - image[n]:.6f}")
print("Errors against the raw-only extrapolation: raw, corrected (meV)")
for n in sizes:
    print(f"n={n} {1e3 * (raw[n] - limit):.3f} "
          f"{1e3 * (raw[n] - image[n] - limit):.3f}")
print(f"Extrapolated energy from raw values {limit:.6f} eV")
print(f"L^-3 coefficient: fitted {slope:.5f} eV, elastic theory {slope_theory:.5f} eV")
print(f"Isotropic-medium estimate P^2/(2 V C11), n=3: "
      f"{1e3 * dip[3] ** 2 / (2 * three.volume * C[0]):.3f} meV")
print(f"O-host distance, n=8: {contact:.4f} nm (unrelaxed {LATTICE / 2:.4f} nm)")
print(f"Relaxation volume P/K, n=8: {dip[8] / BULK:.5f} nm^3, "
      f"{dip[8] / BULK / (LATTICE ** 3 / 4):.3f} host atomic volumes")
print(f"Smallest force-constant eigenvalue, n=2: {softest:.2f} eV/nm^2")
print(f"Tetragonal case n=8: Pxx {tet_dipole[0, 0]:.4f}, Pzz {tet_dipole[2, 2]:.4f} eV")
print(f"Tetragonal L^-3 coefficient: fitted {tet_slope:.5f}, theory {tet_theory:.5f} eV")
print(f"Tetragonal n=3, stress: Pxx {tet3[0, 0]:.5f}, Pzz {tet3[2, 2]:.5f} eV")
print(f"Tetragonal n=3, -dE/dstrain: {derivative[0]:.5f}, {derivative[1]:.5f} eV")
print(f"Stress-free n=3: strain {free_strain:.6f}, energy {free_energy:.6f} eV")
print(f"Energy drop {1e3 * drop:.3f} meV, predicted {1e3 * drop_theory:.3f} meV")
print(f"Stress left after this strain {free_virial[0, 0] / three.volume * GPA:.4f} GPa")
print(f"Prestrain {offset}, n=3: P without subtraction {naive:.4f}, with {subtracted:.4f} eV")
print(f"Change of P per unit volume strain {dipole_change:.2f} eV")
print(f"Image energy n=3 with rough Al constants 107, 61, 28 GPa: {1e3 * image_al:.3f} meV")
print(f"False P from 0.1 GPa offset: n=3 {0.1 / GPA * three.volume:.3f} eV, "
      f"n=6 {0.1 / GPA * cells[6].volume:.3f} eV")
print(f"O vibration (host frozen, mass 16 u): quantum {1e3 * quantum:.2f} meV, "
      f"zero-point {1.5e3 * quantum:.2f} meV")
print(f"kT at 700 K {1e3 * kT:.2f} meV; solubility factor from raw error, "
      f"n=2: {np.exp(-(raw[2] - limit) / kT):.3f}, n=3: {np.exp(-(raw[3] - limit) / kT):.3f}")
print("finished without a failed check")
```

Printed output:

```
Lattice constant 0.405 nm, bond length 0.2864 nm
Morse depth 0.5 eV, steepness 12.0 1/nm, spring 144.0 eV/nm^2
O repulsion B 20.0 eV, range 0.32 nm
Model C11, C12, C44 (GPa): [113.93  56.97  56.97]
Same from energy differences (GPa): [113.93  56.97  56.97]
Bulk modulus 75.96 GPa = 474.07 eV/nm^3
General test dipole, reciprocal sum -0.019880 eV nm^3
General test dipole, real-space sum -0.019880 eV nm^3
General test dipole, sphere average of f 0.023142 eV nm^3
Cubic cells; n = lattice constants per edge
n=2 hosts=32 V=0.5314 nm^3 stress=-1.3922 GPa P=4.6178 eV
n=3 hosts=108 V=1.7936 nm^3 stress=-0.4126 GPa P=4.6192 eV
n=4 hosts=256 V=4.2515 nm^3 stress=-0.1740 GPa P=4.6179 eV
n=5 hosts=500 V=8.3038 nm^3 stress=-0.0891 GPa P=4.6172 eV
n=6 hosts=864 V=14.3489 nm^3 stress=-0.0515 GPa P=4.6167 eV
n=7 hosts=1372 V=22.7855 nm^3 stress=-0.0325 GPa P=4.6165 eV
n=8 hosts=2048 V=34.0122 nm^3 stress=-0.0217 GPa P=4.6163 eV
Energies: raw (eV), image (meV), corrected (eV)
n=2 raw=1.723121 image=19.249 corrected=1.703872
n=3 raw=1.710528 image=5.707 corrected=1.704821
n=4 raw=1.707577 image=2.406 corrected=1.705171
n=5 raw=1.706511 image=1.232 corrected=1.705279
n=6 raw=1.706028 image=0.713 corrected=1.705315
n=7 raw=1.705778 image=0.449 corrected=1.705329
n=8 raw=1.705636 image=0.301 corrected=1.705335
Errors against the raw-only extrapolation: raw, corrected (meV)
n=2 17.778 -1.471
n=3 5.186 -0.521
n=4 2.234 -0.172
n=5 1.168 -0.063
n=6 0.685 -0.027
n=7 0.435 -0.014
n=8 0.293 -0.008
Extrapolated energy from raw values 1.705343 eV
L^-3 coefficient: fitted 0.15254 eV, elastic theory 0.15390 eV
Isotropic-medium estimate P^2/(2 V C11), n=3: 8.364 meV
O-host distance, n=8: 0.2162 nm (unrelaxed 0.2025 nm)
Relaxation volume P/K, n=8: 0.00974 nm^3, 0.586 host atomic volumes
Smallest force-constant eigenvalue, n=2: 4.59 eV/nm^2
Tetragonal case n=8: Pxx 3.6603, Pzz 5.0022 eV
Tetragonal L^-3 coefficient: fitted 0.13495, theory 0.13591 eV
Tetragonal n=3, stress: Pxx 3.65960, Pzz 5.01074 eV
Tetragonal n=3, -dE/dstrain: 3.65960, 5.01075 eV
Stress-free n=3: strain 0.001811, energy 1.698033 eV
Energy drop 12.495 meV, predicted 12.547 meV
Stress left after this strain 0.0004 GPa
Prestrain 0.001, n=3: P without subtraction 2.0572, with 4.5975 eV
Change of P per unit volume strain -7.23 eV
Image energy n=3 with rough Al constants 107, 61, 28 GPa: 7.903 meV
False P from 0.1 GPa offset: n=3 1.119 eV, n=6 8.956 eV
O vibration (host frozen, mass 16 u): quantum 29.59 meV, zero-point 44.39 meV
kT at 700 K 60.32 meV; solubility factor from raw error, n=2: 0.745, n=3: 0.918
finished without a failed check
```
